\section*{Why Cooling Lengthens the Positronium Lifetime in a Large, Trap-Free Pore}

\section{What dimensions and the wall already fix}

An ortho-positronium atom in a pore can annihilate in two ways. Its positron can meet its own electron, at a rate independent of the pore, or an electron of the wall. The second process, pick-off, needs the atom to be near the wall. Let $P$ be the probability of finding the atom within a thin distance $\delta$ of it.

Suppose the wave function vanishes at a hard wall. Close to the wall it is then proportional to the distance $s$, its density is proportional to $s^2$, and the integral over the layer is proportional to $\delta^3$. In a pore much larger than the thermal wavelength, each piece of wall contributes equally, so $P$ is also proportional to the surface $S$ divided by the volume $V$. The product $\delta^3S/V$ has the dimension of length squared, while $P$ is a pure number. The missing inverse length squared must be built from the mass $m$, the thermal energy $k_BT$ and $\hbar$:
\begin{equation}
P=C\,\frac{mk_BT}{\hbar^2}\,\delta^3\,\frac{S}{V}.
\label{eq:dim}
\end{equation}
Pick-off therefore falls in proportion to temperature, as long as the pore is large and the layer is thin compared with the thermal wavelength. What remains is to find $C$, to see what happens when the levels are discrete, and to find where the argument fails.

\section{The model}

The pore is a closed, evacuated cube of free side $a$. The centre of mass of the atom, with $m=2m_e$, moves freely between hard walls a distance $L=a+2\delta$ apart. The layers of width $\delta$ inside these walls represent the overlap of the atom with the electrons of the solid. The pore size and wall properties are held fixed while $T$ changes, and there is no attractive surface state.

Outside the layers the atom decays at the vacuum ortho rate $\lambda_T$. Inside them the positron is assumed to meet electrons of random spin, so the rate is the spin average of the para rate $\lambda_S$ and the ortho rate, $\lambda_A=(\lambda_S+3\lambda_T)/4$. A state with layer probability $P$ decays at
\begin{equation}
\Gamma=(1-P)\lambda_T+P\lambda_A=\lambda_T+\Delta P,\qquad
\Delta=\lambda_A-\lambda_T=\frac{\lambda_S-\lambda_T}{4}.
\label{eq:gamma}
\end{equation}
The vacuum rates are inputs, taken from leading-order quantum electrodynamics:
\begin{equation}
\lambda_S=\frac{\alpha^5m_ec^2}{2\hbar},\qquad
\lambda_T=\frac{2(\pi^2-9)}{9\pi}\frac{\alpha^6m_ec^2}{\hbar}.
\end{equation}
They are $8.03$ and $0.00721\ \mathrm{ns}^{-1}$, so $\Delta=2.006\ \mathrm{ns}^{-1}$. Because $\Delta$ is nearly three hundred times $\lambda_T$, a layer probability of a few parts in a thousand matters.

\section{Layer probability of each level}

Along one axis the states are $\sqrt{2/L}\,\sin kx$ with $k=n\pi/L$, $n=1,2,\dots$, and $E_n=\hbar^2k^2/2m$. The two layers contribute equally by reflection symmetry. With $\sin^2kx=(1-\cos2kx)/2$,
\begin{align}
w_n&=2\cdot\frac{2}{L}\int_0^\delta\sin^2kx\,dx
=\frac{2}{L}\left[\delta-\frac{\sin2k\delta}{2k}\right]\nonumber\\
&=\frac{2\delta}{L}\left[1-\frac{\sin x_n}{x_n}\right],\qquad x_n=2k\delta .
\label{eq:w}
\end{align}
For small $x$, $1-\sin x/x=(x^2/6)(1-x^2/20+\dots)$. Inserting $x=2k\delta$ gives
\begin{equation}
w_n\simeq\frac{2\delta}{L}\,\frac{4k^2\delta^2}{6}
=\frac{4k^2\delta^3}{3L}=\frac{8mE_n\delta^3}{3\hbar^2L}.
\label{eq:thin}
\end{equation}
The layer probability is proportional to the energy. Every level has a node at the wall, but a lower level leaves it with a smaller slope, and the nearby density is the square of slope times distance.

In three dimensions the atom is outside all layers if each coordinate is, so $P=1-(1-w_x)(1-w_y)(1-w_z)$. To first order in the small $w$ this is their sum, and
\begin{equation}
P\simeq\frac{8mE\delta^3}{3\hbar^2L},
\label{eq:cube}
\end{equation}
where $E$ is now the total energy.

\section{The same law from the force on the wall}

A sphere shows that this is not a peculiarity of sine waves. Let $u(r)$ be $r$ times the radial wave function, with $u(0)=0$, hard-wall radius $R$ and $h=\hbar^2/2m$. For any angular momentum, with the centrifugal term in $U(r)$,
\begin{equation}
-hu''+Uu=Eu .
\end{equation}
Treat the regular solution as a function of $E$ and write $u_E=\partial u/\partial E$. Differentiation gives $-hu_E''+Uu_E=Eu_E+u$. Multiply this by $u$, the original equation by $u_E$, and subtract. The terms in $U$ and $E$ cancel:
\begin{equation}
-h\,(uu_E''-u_Eu'')=u^2 .
\end{equation}
The bracket is the derivative of $uu_E'-u_Eu'$. Integrate from $0$ to $R$. Both $u$ and $u_E$ vanish at the origin, $u(R)=0$, and $u$ is normalized at the level considered, so
\begin{equation}
h\,u_E(R)\,u'(R)=1 .
\end{equation}
If the wall moves, the level moves so that $u(R,E)$ stays zero: $u'\,dR+u_E\,dE=0$, or $u_E=-u'\,dR/dE$. Substitution gives
\begin{equation}
-\frac{dE}{dR}=\frac{\hbar^2}{2m}\,|u'(R)|^2 .
\label{eq:force}
\end{equation}
The left side is the outward force on the wall; the right side contains the slope that controls the nearby density. A colder atom pushes less on the wall and is found less often beside it.

In a sphere $E\propto R^{-2}$, so $-dE/dR=2E/R$ and $|u'(R)|^2=4mE/(\hbar^2R)$. The layer probability is
\begin{equation}
P\simeq\int_0^\delta|u'(R)|^2s^2\,ds=\frac{4mE\delta^3}{3\hbar^2R},
\label{eq:sphere}
\end{equation}
whatever the angular momentum. With $R=L/2$ this is the cube result (\ref{eq:cube}). Direct integration of the spherical Bessel functions for 36 levels, with $R=2.68$ nm and a layer of $0.01$ nm, departs from (\ref{eq:sphere}) by at most $0.08\,\%$ of the law's value.

Since $S/V$ is $6/L$ for the cube and $3/R$ for the sphere, both results read $P=(4mE\delta^3/9\hbar^2)(S/V)$. Setting $E=\tfrac32k_BT$ gives $C=2/3$ in (\ref{eq:dim}).

This also separates two effects in the classical picture of an atom bouncing about. At speed $v$ it hits the wall at the rate $vS/4V$. Dividing the pick-off rate $\Delta P$ by this, with $E=mv^2/2$, gives the annihilation probability per hit, $8\Delta m^2v\delta^3/(9\hbar^2)$. A slower atom hits less often, and each hit is also less dangerous, because the node keeps a long wave out of the layer. The product of the two factors goes as $v^2$, hence as $T$.

\section{From levels to a lifetime}

Suppose the wall redistributes atoms among levels at a rate $g$ towards the Boltzmann populations $p_i$. With $N=\sum_iN_i$,
\begin{equation}
\dot N_i=-\Gamma_iN_i+g\,(p_iN-N_i).
\end{equation}
For a common decay $e^{-\lambda t}$ this gives
\begin{equation}
N_i=\frac{p_iN}{1+(\Gamma_i-\lambda)/g}
\simeq p_iN\left[1-\frac{\Gamma_i-\lambda}{g}\right].
\end{equation}
Summing the rate equations over $i$ removes the exchange terms and leaves $\lambda=\sum_i\Gamma_iN_i/N$. To first order in $1/g$,
\begin{equation}
\lambda\simeq\langle\Gamma\rangle-\frac{\mathrm{Var}(\Gamma)}{g}.
\label{eq:var}
\end{equation}
Fast exchange thus produces a single lifetime,
\begin{equation}
\tau=\frac{1}{\lambda_T+\Delta\langle P\rangle},\qquad
\langle P\rangle=1-(1-\langle w\rangle)^3 .
\label{eq:tau}
\end{equation}
The cube appears because the Boltzmann factor is a product over the axes.

It remains to show that $\langle w\rangle$ falls on cooling. With $\beta=1/k_BT$ and $\langle w\rangle=\sum w_ne^{-\beta E_n}/\sum e^{-\beta E_n}$, differentiation gives $d\langle w\rangle/d\beta=-\langle Ew\rangle+\langle E\rangle\langle w\rangle$. Since $d\beta/dT=-1/(k_BT^2)$,
\begin{equation}
\frac{d\langle w\rangle}{dT}=\frac{\langle Ew\rangle-\langle E\rangle\langle w\rangle}{k_BT^2}
=\frac{1}{2k_BT^2}\sum_{n,j}p_np_j(E_n-E_j)(w_n-w_j).
\label{eq:cov}
\end{equation}
Expanding the double sum returns the covariance. Each term is non-negative if the level with more energy also has more layer probability.

By (\ref{eq:w}), this ordering holds while $\sin x/x$ decreases, up to the first positive root of $\tan x=x$, $x=4.493$. For $\delta=0.18$ nm the root lies at $2.97$ eV. Beyond it $\sin x/x<1/4.49=0.22$, whereas at $x=2$ it is $0.45$. A wrongly ordered pair therefore needs its upper member above $2.97$ eV and its lower member above $x=2$. At 300 K, where $k_BT=25.85$ meV, the upper member alone carries a factor of about $e^{-115}$. Such pairs cannot compete with the positive term from the two lowest levels. At thermal energies $\langle w\rangle$ falls on cooling and $\tau$ rises.

\section{A 5 nm pore}

Take $a=5$ nm and $\delta=0.18$ nm, so $L=5.36$ nm. With $\hbar^2/2m=0.01905\ \mathrm{eV\,nm^2}$ the lowest energy per axis is $0.01905\,(\pi/5.36)^2\ \mathrm{eV}=6.54$ meV. The lowest levels along one axis are:

\begin{center}
\begin{tabular}{ccccc}
$n$ & $E_n$ (meV) & $w_n$ & $p_n$, 50 K & $p_n$, 300 K\\
1 & 6.54 & 0.000497 & 0.990 & 0.615\\
2 & 26.18 & 0.001976 & 0.010 & 0.288\\
3 & 58.90 & 0.004396 & 0.000 & 0.081\\
4 & 104.71 & 0.007695 & 0.000 & 0.014
\end{tabular}
\end{center}

The second level is four times as exposed to the wall as the first, as (\ref{eq:thin}) requires. At 300 K these four levels contribute $0.000306+0.000569+0.000357+0.000106=0.001338$ to $\langle w\rangle$. More than three quarters of this comes from excited levels, although the first level holds over 60\,\% of the population. With the small remainder from higher levels, $\langle P\rangle=0.00406$, and
\begin{equation}
\tau_{300}=\frac{1}{0.00721+2.006\times0.00406}\ \mathrm{ns}\simeq65\ \mathrm{ns}.
\end{equation}
At 50 K, $\langle P\rangle=0.00154$, the pick-off rate is $0.00308\ \mathrm{ns}^{-1}$, and $\tau=97$ ns. Cooling lengthens the lifetime by 32 ns, or 49\,\% of its value at 300 K. Between these temperatures $\tau$ is 76 ns at 200 K and 90 ns at 100 K.

Further cooling gains little. The first excitation costs $19.6$ meV, equivalent to 228 K, and at 50 K the three-dimensional ground state already holds 97\,\% of the population. Its own lifetime, 98 ns, is the ceiling for this pore. The vacuum value, 139 ns, is out of reach because even the ground state has some density in the layer.

\section{Large and small pores}

The linear law (\ref{eq:dim}) gives $\langle P\rangle=0.00295$ at 300 K, 27\,\% below the full result. The main cause is the discreteness of the levels. Put $q=E_1/k_BT$. For small $q$ the sum over all integers can be replaced by a Gaussian integral, but the box has no $n=0$ state and counts each $|n|$ once:
\begin{equation}
Z=\sum_{n\ge1}e^{-qn^2}\simeq\frac12\left(\sqrt{\frac{\pi}{q}}-1\right).
\end{equation}
Hence
\begin{equation}
\frac{\langle E\rangle}{k_BT}=-q\,\frac{d\ln Z}{dq}
=\frac12\,\frac{1}{1-\sqrt{q/\pi}} .
\end{equation}
Here $q=6.54/25.85=0.253$, so $\sqrt{q/\pi}=0.284$ and the mean energy is $1.40$ times the classical one. This raises $0.00295$ to $0.0041$. The finite layer width takes back a little, through the factor $1-x^2/20$.

As the pore grows, the level correction fades. The layer correction does not depend on pore size, but it is small while the layer is thin compared with the thermal wavelength. The classical distribution has $\langle k^2\rangle=mk_BT/\hbar^2$ and $\langle k^4\rangle=3\langle k^2\rangle^2$, so the layer correction is $-\tfrac{4\delta^2}{20}\langle k^4\rangle/\langle k^2\rangle$, and
\begin{equation}
\frac{\langle P\rangle}{P_{\rm linear}}\simeq1+\sqrt{\frac q\pi}
-\frac35\,\frac{mk_BT\delta^2}{\hbar^2}.
\end{equation}
For $L=200$ nm and the same $\delta$, this gives $1+0.0076-0.0132=0.994$ at 300 K; the full sum gives $0.9945$. At 100 K the first correction wins and the ratio is $1.009$.

In the opposite limit there is nothing to cool out. For a free side of 1 nm the first excitation energy grows by $(5.36/1.36)^2$ to about 0.3 eV, or twelve times $k_BT$ at 300 K. The lifetime is $5.57$ ns at both 50 and 300 K. Cooling thus lengthens the lifetime appreciably only if the pore is large enough for excited levels to be populated at the starting temperature.

Shape matters through the level energies. The sphere of radius $2.68$ nm has the same $S/V$ as the cube, but its ground energy is $h\pi^2/R^2=4h\pi^2/L^2$, against $3h\pi^2/L^2$ for the cube. By the common law its ground-state pick-off is $4/3$ as large. Its lifetime is 89 ns at 50 K and 64 ns at 300 K: the trend survives, with a lower ceiling.

\section{A strongly attractive wall reverses the trend}

The argument needs the lowest states to avoid the wall. Place an attractive well of depth $W$ in the layer. A wave starting from the hard wall must turn over before the layer ends if it is to join a decaying tail, so an isolated wall binds when $\sqrt{2mW}\,\delta/\hbar>\pi/2$. For the present layer this means $W>0.01905\,(\pi/0.36)^2\ \mathrm{eV}=1.45$ eV.

With wells $1.7$ eV deep on one pair of walls and the other walls unchanged, the lowest level along that axis lies at $-24$ meV and has layer probability $0.174$, about 350 times the clean value. The layer decay rate is held fixed. The lifetime is now $3.0$ ns at 300 K and $2.7$ ns at 50 K. Between these two temperatures cooling gathers the atoms at the wall and shortens their life. The fall stops near 50 to 75 K. Below that the lifetime creeps up again, to $2.75$ ns at 10 K, because the odd partner of the lowest level, $0.6$ meV higher, has the slightly larger layer probability $0.183$. Deeper wells flatten the curve: at $2.0$ eV the lifetimes are $1.51$ ns at 300 K and $1.50$ ns at 50 K. Weak binding is not enough: with wells $1.5$ eV deep, just past the threshold, the lifetime still rises on cooling, from $6.8$ to $7.8$ ns. The 50 K and 300 K lifetimes cross at a depth of about $1.56$ eV. All these values assume thermal populations and fast exchange. That assumption is doubtful for lifetimes this short. The classical estimate of the last section needs about 4 ns at 300 K and 10 ns at 50 K to cool an atom from 1 eV, and an exchange time of $1.1$ ns already moves the 300 K value for the $1.7$ eV wells from $3.0$ to about $3.15$ ns. They are equilibrium values of the model, not predicted measurements. Within the model, the cause of the original effect is where the low levels sit, not low temperature as such.

\section{A real film and what the model leaves out}

The example lies in the regime of a surfactant-templated mesoporous silica film, with pores of a few nanometres, sealed by a cap so that positronium cannot escape. The values of $a$ and $\delta$ are rough. In smaller pores the temperature effect is weaker, as the 1 nm example shows. In much larger pores the relative gain also shrinks, because pick-off itself becomes rare beside the vacuum decay. Real pores also vary in size, connect to one another and carry surface sites. Binding sites can overturn the result: the strong wells above move the 50 K lifetime from 97 to 2.7 ns. If the walls are free of traps, the pores closed and the atoms thermalized, a lifetime should be converted to a pore size at the temperature of measurement. In this model, reading the 97 ns found at 50 K with a 300 K conversion would assign too large a pore.

The hard wall can be replaced by a finite barrier $U_0$ at the free surface, with annihilation where the atom penetrates. Matching an inside wave of amplitude $A$ to a tail of surface amplitude $B$ gives $B^2/A^2=k^2/k_0^2$, where $k_0^2=2mU_0/\hbar^2$. The density in the wall is again proportional to energy when $E\ll U_0$. A barrier of $0.79$ eV, chosen to reproduce the ground-level $w_1$, gives $97.2$ ns at 50 K and $64.5$ ns at 300 K, the latter 0.9\,\% below the hard-wall value.

Two other corrections are small. The first radiative correction multiplies $\lambda_T$ by $1-10.29\,\alpha/\pi$ and, with $\lambda_S$ unchanged, raises the lifetimes to 98.8 and 65.8 ns; the corresponding correction to $\lambda_S$ adds only about 0.2 ns. Contraction of the pore on cooling would act against the effect, but even a linear coefficient of $10^{-5}\ \mathrm{K^{-1}}$, well above that of fused silica, shrinks the free side by only $0.25\,\%$ over 250 K and lowers the 50 K lifetime by $0.2$ ns.

Thermalization needs more care. An atom of momentum $p$ scattered isotropically by a heavy mass $M$ at rest transfers a mean squared momentum $2p^2$, hence an energy $p^2/M=(2m/M)E$. With the mean path $4V/S=2a/3=3.33$ nm, a rough classical estimate is
\begin{equation}
\frac{dE}{dt}=-\frac{2m}{M}\,\frac{v}{2a/3}\left(E-\tfrac32k_BT\right).
\end{equation}
For $M=60$ u, about one $\mathrm{SiO_2}$ unit, cooling from 1 eV to within 10\,\% of the classical thermal energy at 50 K, $\tfrac32k_BT=6.5$ meV, takes about 10 ns, a tenth of the lifetime. A heavier recoiling unit lengthens this in proportion. The end of this cooling cannot be taken literally. The classical target lies below the ground energy of the pore, $3\times6.54=19.6$ meV, and $k_BT$ is well below the level spacing, so the wall must take up whole quanta. If that last step is slow, the atom stays warmer than the film and the gain is smaller.

At 300 K the same estimate gives an exchange time of $1.1$ ns. Using it for $1/g$, the slowest decay rate lies $0.2\,\%$ below the thermal mean, with the sign required by (\ref{eq:var}). Within this estimate, a single lifetime is a good description at room temperature. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Free side 5.00 nm, layer 0.18 nm, full side 5.36 nm
hbar^2/(2m) for Ps: 0.01905 eV nm^2
Vacuum rates: para 8.0325, ortho 0.007211 per ns
Vacuum ortho lifetime: 138.67 ns
Extra rate in layer: 2.0063 per ns
One axis: n, energy (meV), layer probability, pop 50 K, pop 300 K
  1     6.544  0.000497  0.98961  0.61547
  2    26.177  0.001976  0.01039  0.28800
  3    58.899  0.004396  0.00001  0.08122
  4   104.709  0.007695  0.00000  0.01381
  5   163.607  0.011784  0.00000  0.00141
Thin-layer estimate for n=1: 0.000498
Gap n=1 to n=2: 19.63 meV = 228 K
T (K), mean 3D layer prob, pick-off (1/ns), lifetime (ns), ground pop
   30  0.001493  0.002996  97.97  0.9985
   50  0.001537  0.003084  97.13  0.9691
  100  0.001927  0.003865  90.28  0.7416
  200  0.002989  0.005996  75.72  0.3876
  300  0.004064  0.008154  65.08  0.2331
  400  0.005122  0.010276  57.19  0.1568
Ground-state lifetime: 98.01 ns
Lifetime gain 300 K to 50 K: 32.05 ns = 49.2 %
Linear-law layer prob at 300 K, this pore: 0.002953
Exact/linear law, 200 nm box: 100 K 1.0089, 300 K 0.9945
Layer prob stops rising at 2.97 eV (x = 4.4934)
kT at 300 K: 25.85 meV
Sphere radius 2.68 nm: 89.31 ns at 50 K, 64.07 ns at 300 K
Sphere thin-layer law, largest error: 0.082 % (36 levels, layer 0.01 nm)
Free side 1 nm: 5.5733 ns at 50 K, 5.5732 ns at 300 K
Trap wells 1.70 eV deep: lowest level -23.8 meV, layer prob 0.174
With traps: 2.731 ns at 50 K, 3.021 ns at 300 K
Trap basis shift, 150 to 300 functions: 0.092 %
Matched finite barrier: 0.788 eV
With barrier: 97.18 ns at 50 K, 64.48 ns at 300 K
Barrier basis shift, 120 to 240 functions: 0.0256 %
With radiative correction: 98.79 ns at 50 K, 65.82 ns at 300 K
Contraction 0.25 %: lifetime at 50 K 96.95 ns
Wall unit 60 u, mean path 3.33 nm
Cooling time 1 eV to 1.1 x (3/2)kT at 50 K: 9.7 ns
Exchange time at 300 K: 1.10 ns
Slowest-mode rate minus mean rate: -0.175 %
\end{verbatim}
